# Entrance-to-exit growth-rate ratio in a plug-flow deposition channel: test program

```python
# Result under test: R(0)/R(L) = exp(N), N = k L/(U H), for a dilute precursor
# in a channel with one depositing wall, plug flow and a mixed cross-section.
# R growth rate, k wall reaction velocity, U gas speed, L length, H height,
# W width, D diffusivity, Da = k H/D. Lengths in cm and times in s.
# The tests of mixing and extra walls resolve the concentration across the
# channel; those of axial diffusion and temperature take it as mixed.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.integrate import simpson, solve_bvp, solve_ivp

T, p_torr, L, H, W = 700.0, 1.0, 20.0, 2.0, 10.0
U, k, D, fraction = 200.0, 10.0, 170.0, 1.0e-3
density, molar_mass = 9.7, 210.49       # HfO2, g/cm3 and g/mol
viscosity, carrier_mass = 3.2e-5, 0.0280  # N2, Pa s and kg/mol
activation_eV, tilt_K = 0.5, 5.0

N = k * L / (U * H)
Da = k * H / D
ratio = np.exp(N)


def wall_concentration(z, diff, speed=U, height=H, parabolic=False, k_top=0.0):
    """Lower-wall concentration relative to a uniform feed; no axial diffusion.

    Finite volumes across the height, exact exponentials along the flow.
    """
    cells = 100
    dy = height / cells
    edge = np.linspace(0, 1, cells + 1)
    flow = 3 * edge**2 - 2 * edge**3 if parabolic else edge
    capacity = speed * height * np.diff(flow)
    loss = np.zeros((cells, cells))
    for i in range(cells - 1):
        loss[i, i] += diff / dy
        loss[i + 1, i + 1] += diff / dy
        loss[i, i + 1] -= diff / dy
        loss[i + 1, i] -= diff / dy
    bottom = 1 / (1 / k + dy / (2 * diff))
    loss[0, 0] += bottom
    if k_top > 0:
        loss[-1, -1] += 1 / (1 / k_top + dy / (2 * diff))
    decay, modes = eigh(loss, np.diag(capacity))
    weights = modes.T @ capacity
    z = np.atleast_1d(z)
    first_cell = np.exp(-np.outer(z, decay)) @ (weights * modes[0])
    return first_cell * bottom / k


# Well-mixed limit: large transverse diffusivity, Da = 0.001
D_fast = k * H / 1.0e-3
z_grid = np.linspace(0, L, 201)
wall_fast = wall_concentration(z_grid, D_fast)
assert abs(np.log(1 / wall_fast[-1]) - N) < 1e-3
assert np.max(np.abs(wall_fast - np.exp(-k * z_grid / (U * H)))) < 1e-3

# Doubling the speed gives the square root of the ratio
ratio_double = np.sqrt(ratio)
fast_double = 1 / wall_concentration(L, D_fast, speed=2 * U)[0]
assert abs(fast_double / ratio_double - 1) < 1e-3

# Extra depositing walls; for uniform flow the y and x problems multiply
both = 1 / wall_concentration(L, D_fast, k_top=k)[0]
sides = 1 / wall_concentration(L, D_fast, height=W, k_top=k)[0]
ratio_both = np.exp(2 * N)
ratio_all = np.exp(2 * N * (1 + H / W))
assert abs(both / ratio_both - 1) < 2e-3
assert abs(both * sides / ratio_all - 1) < 5e-3

# Growth rates and precursor balance, the feed being counted through sccm
conc = fraction * p_torr * const.torr / (const.R * T) * 1e-6  # mol/cm3
molar_volume = density**-1 * molar_mass                     # cm3/mol
to_nm_min = 1e7 * 60
R0 = k * conc * molar_volume * to_nm_min
standard_volume = const.R * 273.15 / const.atm * 1e6
sccm = U * H * W * 60 * (p_torr * const.torr / const.atm) * 273.15 / T
used = 1 - np.exp(-N)
R_mean = R0 * used / N
film_mol = W * simpson(R0 * wall_fast, x=z_grid) / to_nm_min / molar_volume * 60
feed_mol = sccm * fraction / standard_volume
assert abs(film_mol / (feed_mol * used) - 1) < 1e-3
assert abs(simpson(R0 * wall_fast, x=z_grid) / L / R_mean - 1) < 1e-3

# Finite transverse mixing: first-order law, then the example's diffusivity
mixed = {}
for name, parabolic, S in (("uniform", False, 1 / 3), ("parabolic", True, 13 / 35)):
    for length in (L, 3 * L):
        n = k * length / (U * H)
        value = wall_concentration(length, D_fast, parabolic=parabolic)[0]
        slope = (-np.log(value) - n) / 1.0e-3
        assert abs(slope - S * (1 - n)) < 0.02 * S
    numerical = 1 / wall_concentration(L, D, parabolic=parabolic)[0]
    estimate = (1 + S * Da) * np.exp(N / (1 + S * Da))
    # The estimate omits terms of second order in Da
    assert abs(np.log(numerical / estimate)) < 0.5 * Da**2
    mixed[name] = (S, numerical, estimate)

# Axial diffusion: flux-matched inlet and zero-gradient exit
Pe = U * L / D
eps = D * k / (H * U**2)
mesh = np.linspace(0, 1, 201)
guess = np.array([np.exp(-N * mesh), -N * np.exp(-N * mesh)])
axial = solve_bvp(lambda s, y: np.array([y[1], Pe * (y[1] + N * y[0])]),
                  lambda a, b: np.array([a[0] - a[1] / Pe - 1, b[1]]),
                  mesh, guess, tol=1e-8, max_nodes=20000)
assert axial.success
ratio_axial = axial.sol(0)[0] / axial.sol(1)[0]
# The estimate omits terms of second order in eps
assert abs(np.log(ratio_axial) - (N - eps * (1 + N))) < 5 * eps**2

# Linear temperature tilt with an Arrhenius wall velocity
kB_eV = const.k / const.e


def k_local(z):
    temp = T + tilt_K * z / L
    return k * np.exp(activation_eV / kB_eV * (1 / T - 1 / temp))


tilted = solve_ivp(lambda z, c: -k_local(z) * c / (U * H), (0, L), [1.0],
                   rtol=1e-9, atol=1e-12)
assert tilted.success
ratio_tilt = k / (k_local(L) * tilted.y[0, -1])
theta = np.log(k_local(L) / k)
assert abs(np.log(ratio_tilt) - (N * (1 + theta / 2) - theta)) < theta**2

# Pressure drop: discrete viscous flow between plates checks the factor 12
points = 400
step = 1 / (points + 1)
laplace = (2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1)) / step**2
mean_flow = step * np.linalg.solve(laplace, np.ones(points)).sum()
assert abs(mean_flow * 12 - 1) < 1e-4
pressure = p_torr * const.torr
drop = 12 * viscosity * (U / 100) * (L / 100) / (H / 100)**2 / pressure
gas_density = pressure * carrier_mass / (const.R * T)
reynolds = gas_density * (U / 100) * (H / 100) / viscosity
free_path = viscosity / pressure * np.sqrt(np.pi * const.R * T / (2 * carrier_mass))
# Hf(OC4H9)4 -> HfO2 + 4 C4H8 + 2 H2O: five extra gas molecules per reaction
expansion = 5 * fraction * used

print(f"Temperature: {T:.0f} K; pressure: {p_torr:.1f} Torr")
print(f"Length L: {L:.0f} cm; height H: {H:.0f} cm; width W: {W:.0f} cm")
print(f"Gas speed U: {U:.0f} cm/s; wall velocity k: {k:.0f} cm/s")
print(f"Diffusivity D (rough): {D:.0f} cm2/s; precursor fraction: {fraction:.4f}")
print(f"HfO2 density (rough): {density:.1f} g/cm3; molar mass: {molar_mass:.2f} g/mol")
print(f"HfO2 molar volume: {molar_volume:.2f} cm3/mol")
print(f"Feed precursor concentration: {conc:.3e} mol/cm3")
print(f"Total gas flow: {sccm:.1f} sccm (0 C, 1 atm)")
print(f"Exponent N: {N:.4f}; decay length UH/k: {U * H / k:.1f} cm")
print(f"Entrance-to-exit growth-rate ratio: {ratio:.4f}")
print(f"Height-resolved ratio at Da = {k * H / D_fast:.4f}: {1 / wall_fast[-1]:.4f}")
for position in (0, 5, 10, 15, 20):
    rate = R0 * np.exp(-k * position / (U * H))
    print(f"Growth rate at {position} cm: {rate:.3f} nm/min")
print(f"Mean growth rate: {R_mean:.3f} nm/min")
print(f"Precursor consumed: {100 * used:.1f} %")
print(f"Ratio with doubled gas speed: {ratio_double:.4f}")
print(f"Ratio if both plates deposit: {ratio_both:.4f}")
print(f"Ratio if all four walls deposit (mixed cross-section): {ratio_all:.4f}")
print(f"Da = kH/D: {Da:.4f}; mixing length UH^2/D: {U * H**2 / D:.2f} cm")
for name, (S, numerical, estimate) in mixed.items():
    print(f"Finite mixing, {name} flow: S = {S:.4f}, ratio {numerical:.4f},"
          f" estimate {estimate:.4f}, change {100 * (numerical / ratio - 1):+.1f} %")
print(f"Axial diffusion: UL/D = {Pe:.1f}, e = Dk/(HU^2) = {eps:.5f}")
print(f"Ratio with axial diffusion: {ratio_axial:.4f},"
      f" estimate {np.exp(N - eps * (1 + N)):.4f},"
      f" change {100 * (ratio_axial / ratio - 1):+.1f} %")
print(f"Temperature tilt: {tilt_K:.0f} K hotter exit;"
      f" assumed activation energy {activation_eV:.1f} eV")
print(f"Rise in ln k: {theta:.4f}; ratio with tilt: {ratio_tilt:.4f},"
      f" change {100 * (ratio_tilt / ratio - 1):+.1f} %")
print(f"Gas expansion by products at exit: {100 * expansion:.2f} %")
print(f"N2 viscosity (rough): {viscosity:.1e} Pa s; Reynolds number UH: {reynolds:.2f}")
print(f"Pressure drop / pressure: {100 * drop:.2f} %")
print(f"Carrier mean free path: {free_path * 1e3:.3f} mm;"
      f" divided by H: {free_path * 100 / H:.4f}")
print("checks complete")
```

It prints:

```
Temperature: 700 K; pressure: 1.0 Torr
Length L: 20 cm; height H: 2 cm; width W: 10 cm
Gas speed U: 200 cm/s; wall velocity k: 10 cm/s
Diffusivity D (rough): 170 cm2/s; precursor fraction: 0.0010
HfO2 density (rough): 9.7 g/cm3; molar mass: 210.49 g/mol
HfO2 molar volume: 21.70 cm3/mol
Feed precursor concentration: 2.291e-11 mol/cm3
Total gas flow: 123.2 sccm (0 C, 1 atm)
Exponent N: 0.5000; decay length UH/k: 40.0 cm
Entrance-to-exit growth-rate ratio: 1.6487
Height-resolved ratio at Da = 0.0010: 1.6490
Growth rate at 0 cm: 2.983 nm/min
Growth rate at 5 cm: 2.632 nm/min
Growth rate at 10 cm: 2.323 nm/min
Growth rate at 15 cm: 2.050 nm/min
Growth rate at 20 cm: 1.809 nm/min
Mean growth rate: 2.347 nm/min
Precursor consumed: 39.3 %
Ratio with doubled gas speed: 1.2840
Ratio if both plates deposit: 2.7183
Ratio if all four walls deposit (mixed cross-section): 3.3201
Da = kH/D: 0.1176; mixing length UH^2/D: 4.71 cm
Finite mixing, uniform flow: S = 0.3333, ratio 1.6821, estimate 1.6814, change +2.0 %
Finite mixing, parabolic flow: S = 0.3714, ratio 1.6856, estimate 1.6851, change +2.2 %
Axial diffusion: UL/D = 23.5, e = Dk/(HU^2) = 0.02125
Ratio with axial diffusion: 1.5994, estimate 1.5970, change -3.0 %
Temperature tilt: 5 K hotter exit; assumed activation energy 0.5 eV
Rise in ln k: 0.0588; ratio with tilt: 1.5781, change -4.3 %
Gas expansion by products at exit: 0.20 %
N2 viscosity (rough): 3.2e-05 Pa s; Reynolds number UH: 0.80
Pressure drop / pressure: 0.29 %
Carrier mean free path: 0.137 mm; divided by H: 0.0069
checks complete
```
